# Fixed-Pivot Coagulation: Conserving Weights and the Error They Leave: test program

```python
"""Fixed-pivot sectional coagulation.

Result under test: a new particle of volume v between pivots x_low and x_high
is shared with weights
    down = (x_high - v)/(x_high - x_low),  up = (v - x_low)/(x_high - x_low),
the only pair that keeps one particle and the volume v.  Its second moment is
too large by (v - x_low)*(x_high - v), the least possible on the given pivots
with non-negative weights.

Symbols: x = pivot volumes in units of the primary particle volume,
n = number concentrations in units of the initial one, beta = collision
kernel times initial concentration (1/s), M0, M1, M2 = sums of n, n*x, n*x^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import linprog


def report(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


def pivots(per_octave, octaves):
    """Geometric grid starting at 1, with exact doubling every octave."""
    k = np.arange(per_octave * octaves + 1)
    return 2.0 ** (k // per_octave) * 2.0 ** ((k % per_octave) / per_octave)


def make_rhs(x, beta, rule="both", source=0.0):
    """Sectional rate function; rule = quantities kept by the assignment."""
    size = len(x)
    v = x[:, None] + x[None, :]
    low = np.minimum(np.searchsorted(x, v, side="right") - 1, size - 2)
    gap = x[low + 1] - x[low]
    down, up = (x[low + 1] - v) / gap, (v - x[low]) / gap
    if rule == "number":
        down, up = np.ones_like(v), np.zeros_like(v)
    elif rule == "mass":
        down, up = v / x[low], np.zeros_like(v)
    over = v > x[-1]
    down[over] = 0.0
    up[over] = v[over] / x[-1]
    low_flat = low.ravel()

    def rhs(t, n):
        pair = 0.5 * beta * np.outer(n, n)
        gain = np.bincount(low_flat, (down * pair).ravel(), minlength=size)
        gain += np.bincount(low_flat + 1, (up * pair).ravel(), minlength=size)
        rate = gain - n * (beta @ n)
        rate[0] += source
        return rate
    return rhs


def evolve(rhs, start, times, rtol=1e-8, atol=1e-14):
    sol = solve_ivp(rhs, (0.0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=rtol, atol=atol)
    assert sol.success
    return sol.y


def primary_only(size):
    start = np.zeros(size)
    start[0] = 1.0
    return start


# --- weights from the two conditions, solved symbolically
xl, xh, vol, wa, wb = sp.symbols("xl xh vol wa wb")
roots = sp.solve([wa + wb - 1, wa * xl + wb * xh - vol], [wa, wb], dict=True)
assert len(roots) == 1
assert sp.simplify(roots[0][wa] - (xh - vol) / (xh - xl)) == 0
assert sp.simplify(roots[0][wb] - (vol - xl) / (xh - xl)) == 0
excess = roots[0][wa] * xl**2 + roots[0][wb] * xh**2 - vol**2
assert sp.simplify(excess - (vol - xl) * (xh - vol)) == 0

# --- vectorised rates against an event-by-event loop with 2x2 solves
rng = np.random.default_rng(4)
x = pivots(2, 6)
n = rng.random(len(x))
n[-2:] = 0.0
beta = rng.random((len(x), len(x)))
beta = beta + beta.T
loop = np.zeros(len(x))
events = second = 0.0
for i in range(len(x)):
    for j in range(i + 1):
        rate = beta[i, j] * n[i] * n[j] * (0.5 if i == j else 1.0)
        v = x[i] + x[j]
        if rate == 0.0:
            continue
        u = min(max(k for k in range(len(x)) if x[k] <= v), len(x) - 2)
        w = np.linalg.solve([[1, 1], [x[u], x[u + 1]]], [1, v])
        loop[i] -= rate
        loop[j] -= rate
        loop[u:u + 2] += rate * w
        events += rate
        second += rate * (2 * x[i] * x[j] + (v - x[u]) * (x[u + 1] - v))
fast = make_rhs(x, beta)(0.0, n)
assert np.allclose(fast, loop, rtol=1e-10, atol=1e-10)
assert abs(fast.sum() + events) < 1e-10 * events
assert abs(fast @ x) < 1e-10 * events * x[-1]
assert abs(fast @ x**2 - second) < 1e-10 * second

# --- neighbouring pivots give the least second moment that non-negative
# weights allow (linear programming)
for v in rng.uniform(1.1, 60.0, 12):
    lp = linprog((x / v) ** 2, A_eq=np.array([np.ones(len(x)), x / v]),
                 b_eq=[1.0, 1.0], bounds=(0, None), method="highs")
    u = np.searchsorted(x, v) - 1
    least = 1 + (v - x[u]) * (x[u + 1] - v) / v**2
    assert lp.success and abs(lp.fun - least) < 1e-6

# --- kernels that close the number equation: exact decay on a coarse grid
x = pivots(1, 14)
t_const, t_sum = 40.0, 1.5
y = evolve(make_rhs(x, np.ones((len(x), len(x)))), primary_only(len(x)),
           np.array([0.0, t_const]))[:, -1]
const_number, const_exact = y.sum(), 1 / (1 + t_const / 2)
const_m2_ratio = (y @ x**2) / (1 + t_const)
assert abs(const_number / const_exact - 1) < 1e-6
assert const_m2_ratio > 1.0
y = evolve(make_rhs(x, x[:, None] + x), primary_only(len(x)),
           np.array([0.0, t_sum]))[:, -1]
sum_number, sum_exact = y.sum(), np.exp(-t_sum)
assert abs(sum_number / sum_exact - 1) < 1e-6

# --- mean relative speed of two Maxwell distributions, by quadrature
s = np.linspace(1e-9, 12.0, 1500)
mass_a, mass_b = 1.0, 3.0


def maxwell(mass):
    return 4 * np.pi * s**2 * (mass / (2 * np.pi))**1.5 * np.exp(-mass * s**2 / 2)


big, small = np.maximum.outer(s, s), np.minimum.outer(s, s)
angle_mean = big + small**2 / (3 * big)
speed_quad = trapezoid(trapezoid(angle_mean * maxwell(mass_b), s, axis=1)
                       * maxwell(mass_a), s)
speed_formula = np.sqrt(8 / np.pi * (1 / mass_a + 1 / mass_b))
assert abs(speed_quad / speed_formula - 1) < 1e-4

# --- worked example: silicon particles in hydrogen (rough typical values)
temperature, pressure_torr = 1000.0, 100.0
density, d0, n0, t_end = 2330.0, 1e-9, 1e18, 0.05
kT = const.k * temperature
v0 = np.pi * d0**3 / 6
atom_volume = 28.085e-3 / const.N_A / density


def kernel(x, fractal=3.0):
    radius = 0.5 * d0 * x ** (1 / fractal)
    inverse_mass = 1 / (density * v0 * x)
    speed = np.sqrt(8 * kT / np.pi * np.add.outer(inverse_mass, inverse_mass))
    return n0 * np.pi * np.add.outer(radius, radius)**2 * speed


times = np.concatenate([[0.0], np.geomspace(1e-5, t_end, 250)])
ends = np.array([0.0, t_end])

# reference: every multiple of the primary particle kept
top = 600
sizes = np.arange(1, top + 1, dtype=float)
beta_full = kernel(sizes)
skew = np.zeros((top, 2 * top))


def full_rhs(t, n):
    skew[:, :top] = 0.5 * beta_full * np.outer(n, n)
    diagonals = skew.ravel()[:top * (2 * top - 1)].reshape(top, 2 * top - 1)
    rate = -n * (beta_full @ n)
    rate[1:] += diagonals[:, :top - 1].sum(axis=0)
    return rate


ref = evolve(full_rhs, primary_only(top), ends, rtol=1e-7, atol=1e-12)[:, -1]
ref_m0, ref_m1, ref_m2 = ref.sum(), ref @ sizes, ref @ sizes**2
assert abs(ref_m1 - 1) < 1e-5

results = {}
for per_octave in (1, 2, 4):
    x = pivots(per_octave, 14)
    path = evolve(make_rhs(x, kernel(x)), primary_only(len(x)), times)
    y = path[:, -1]
    assert abs(y @ x - 1) < 1e-9
    assert y[-1] * x[-1] < 1e-6
    results[per_octave] = (len(x), y.sum(), y @ x**2, y @ x)
err = {q: results[q][2] / ref_m2 - 1 for q in results}
assert err[1] > 2 * err[2] > 4 * err[4] > 0
assert abs(results[4][1] / ref_m0 - 1) < 0.01
fine_x, fine_path, fine_m0 = x, path, results[4][1]

# one-pivot rules on the middle grid
x2 = pivots(2, 14)
y_num = evolve(make_rhs(x2, kernel(x2), "number"), primary_only(len(x2)), ends)[:, -1]
y_mass = evolve(make_rhs(x2, kernel(x2), "mass"), primary_only(len(x2)), ends)[:, -1]
assert y_num @ x2 < 0.9
assert abs(y_mass @ x2 - 1) < 1e-9 and y_mass.sum() > 1.05 * ref_m0

# --- neglected effects
attraction, fractal_dim = 2.0, 1.8
y_attr = evolve(make_rhs(fine_x, attraction * kernel(fine_x)),
                primary_only(len(fine_x)), ends)[:, -1]
xa = pivots(2, 20)
y_agg = evolve(make_rhs(xa, kernel(xa, fractal_dim)), primary_only(len(xa)), ends)[:, -1]
assert y_agg[-1] * xa[-1] < 1e-4
y_src = evolve(make_rhs(fine_x, kernel(fine_x), source=1 / t_end),
               np.zeros(len(fine_x)), ends)[:, -1]
assert abs(y_src @ fine_x - 1) < 1e-8

silane_torr, sticking, gap_width, h2_diameter = 0.01, 1e-3, 0.04, 0.27e-9
silane_mass, h2_mass = 32.12e-3 / const.N_A, 2.016e-3 / const.N_A
flux = silane_torr * const.torr / kT * np.sqrt(8 * kT / np.pi / silane_mass) / 4
growth_speed = sticking * flux * atom_volume
area = n0 * np.pi * d0**2 * (fine_x ** (2 / 3) @ fine_path)
growth = growth_speed * trapezoid(area, times) / (n0 * v0)

gas_density = pressure_torr * const.torr / kT
radius = 0.5 * d0 * fine_x ** (1 / 3)
friction = (8 / 3 * np.sqrt(2 * np.pi * h2_mass * kT) * gas_density
            * radius**2 * (1 + np.pi / 8))
wall_rate = kT / friction * (np.pi / gap_width)**2
wall = trapezoid((wall_rate * fine_x) @ fine_path, times)
d_final = d0 * fine_m0 ** (-1 / 3)
free_path = 1 / (np.sqrt(2) * np.pi * h2_diameter**2 * gas_density)
knudsen = 2 * free_path / d_final
f_final = np.interp(d_final / 2, radius, friction)
m_final = density * v0 / fine_m0
persistence = np.sqrt(m_final * kT) / f_final / (d_final / 2)
assert knudsen > 10 and persistence > 10

# --- printed numbers
report("Temperature", temperature, "K")
report("Hydrogen pressure", pressure_torr, "Torr")
report("Silicon density", density / 1000, "g/cm3")
report("Primary diameter", d0 * 1e9, "nm")
report("Primary volume", v0 * 1e27, "nm3")
report("Silicon atoms per primary particle", v0 / atom_volume)
report("Initial concentration", n0 * 1e-6, "cm^-3")
report("Residence time", t_end * 1e3, "ms")
beta11 = kernel(np.array([1.0]))[0, 0]
report("Kernel, two primaries", beta11 / n0 * 1e6, "cm3/s")
report("Initial number-halving time 2/(beta N0)", 2e3 / beta11, "ms")
hand_v, hand_l, hand_h = 2.0 + 8.0, 8.0, 16.0
hand = np.linalg.solve([[1, 1], [hand_l, hand_h]], [1, hand_v])
print(f"Collision 2+8 on pivots 8,16: weights {hand[0]:.4f}, {hand[1]:.4f}")
report("  second moment after split", hand @ [hand_l**2, hand_h**2], "v0^2")
report("  second moment of true particle", hand_v**2, "v0^2")
print(f"Constant kernel, beta*N0*t={t_const:g}: N/N0 sectional "
      f"{const_number:.7f}, exact {const_exact:.7f}")
report("  M2 sectional/exact, grid ratio 2", const_m2_ratio)
print(f"Sum kernel, c*M1*t={t_sum:g}: N/N0 sectional {sum_number:.7f}, "
      f"exact {sum_exact:.7f}")
print(f"Relative speed: quadrature {speed_quad:.6f}, formula {speed_formula:.6f}")
report("Reference sizes kept", top)
report("Reference N", ref_m0 * n0 * 1e-6, "cm^-3")
report("Reference mean-volume diameter", d0 * 1e9 * (ref_m1 / ref_m0)**(1 / 3), "nm")
report("Reference mass-weighted volume M2/M1", ref_m2 / ref_m1, "v0")
for q, (bins, m0, m2, m1) in results.items():
    print(f"Grid ratio {2**(1/q):.4f}, {bins} pivots: N {m0*n0*1e-6:.5g} cm^-3 "
          f"({100*(m0/ref_m0-1):+.3f} %), M2/M1 {m2:.5g} v0 ({100*err[q]:+.3f} %)")
    print(f"  mass drift {abs(m1-1):.1e}, mean-volume diameter "
          f"{d0*1e9*m0**(-1/3):.4f} nm")
print(f"M2 error reduction per halved log spacing: {err[1]/err[2]:.2f}, "
      f"{err[2]/err[4]:.2f}")
report("Number-only rule, ratio 1.4142: mass left", 100 * (y_num @ x2), "%")
report("Mass-only rule, ratio 1.4142: N error", 100 * (y_mass.sum() / ref_m0 - 1), "%")
report("Attraction, assumed rate factor", attraction)
report("  N relative to example", y_attr.sum() / fine_m0)
report("No coalescence, assumed fractal dimension", fractal_dim)
report("  N relative to example, rough value from a coarser grid", y_agg.sum() / fine_m0)
report("Steady release of primaries: N relative to example", y_src.sum() / fine_m0)
report("Residual silane", silane_torr, "Torr")
report("Assumed reactive sticking probability", sticking)
report("  surface growth speed", growth_speed * 1e9, "nm/s")
report("  particle volume added, first order", 100 * growth, "%")
report("Wall gap", gap_width * 100, "cm")
report("  mass lost to walls, slowest-mode rate on wall-free size history", 100 * wall, "%")
report("Hydrogen mean free path", free_path * 1e6, "um")
report("Knudsen number at final mean size", knudsen)
report("Particle persistence length / radius", persistence)
print("verified")
```

Output:

```
Temperature: 1000 K
Hydrogen pressure: 100 Torr
Silicon density: 2.33 g/cm3
Primary diameter: 1 nm
Primary volume: 0.5236 nm3
Silicon atoms per primary particle: 26.16
Initial concentration: 1e+12 cm^-3
Residence time: 50 ms
Kernel, two primaries: 7.5422e-10 cm3/s
Initial number-halving time 2/(beta N0): 2.6517 ms
Collision 2+8 on pivots 8,16: weights 0.7500, 0.2500
  second moment after split: 112 v0^2
  second moment of true particle: 100 v0^2
Constant kernel, beta*N0*t=40: N/N0 sectional 0.0476190, exact 0.0476190
  M2 sectional/exact, grid ratio 2: 1.2482
Sum kernel, c*M1*t=1.5: N/N0 sectional 0.2231302, exact 0.2231302
Relative speed: quadrature 1.842635, formula 1.842635
Reference sizes kept: 600
Reference N: 2.9851e+10 cm^-3
Reference mean-volume diameter: 3.2236 nm
Reference mass-weighted volume M2/M1: 71.038 v0
Grid ratio 2.0000, 15 pivots: N 2.9563e+10 cm^-3 (-0.965 %), M2/M1 99.65 v0 (+40.277 %)
  mass drift 0.0e+00, mean-volume diameter 3.2341 nm
Grid ratio 1.4142, 29 pivots: N 2.9787e+10 cm^-3 (-0.217 %), M2/M1 77.683 v0 (+9.355 %)
  mass drift 6.7e-16, mean-volume diameter 3.2260 nm
Grid ratio 1.1892, 57 pivots: N 2.9834e+10 cm^-3 (-0.060 %), M2/M1 72.625 v0 (+2.234 %)
  mass drift 8.9e-16, mean-volume diameter 3.2243 nm
M2 error reduction per halved log spacing: 4.31, 4.19
Number-only rule, ratio 1.4142: mass left: 42.553 %
Mass-only rule, ratio 1.4142: N error: 28.356 %
Attraction, assumed rate factor: 2
  N relative to example: 0.44137
No coalescence, assumed fractal dimension: 1.8
  N relative to example, rough value from a coarser grid: 0.076195
Steady release of primaries: N relative to example: 6.4289
Residual silane: 0.01 Torr
Assumed reactive sticking probability: 0.001
  surface growth speed: 0.39231 nm/s
  particle volume added, first order: 4.9175 %
Wall gap: 4 cm
  mass lost to walls, slowest-mode rate on wall-free size history: 5.9203 %
Hydrogen mean free path: 3.1973 um
Knudsen number at final mean size: 1983.3
Particle persistence length / radius: 2932.4
verified
```
